# Ideal configurational entropy of the oxygen sites in delta bismuth oxide: a program that tests the result

```python
# Result under test: random filling of 3/4 of the fluorite anion sites gives
# S = R (8 ln 2 - 3 ln 3) per mole of Bi2O3, about 18.7 J/(K mol).
# R: gas constant; N: number of Bi2O3 units; x: vacant site fraction;
# w: energy of a nearest-neighbour vacancy pair; K = w/(kB T).
# The transfer matrix treats an infinite column with periodic 4 x 4 section.
import itertools
import math
import numpy as np
from scipy.constants import R, k as kB, e, N_A
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, eigsh


def site_entropy(fraction):
    return -fraction * math.log(fraction) - (1 - fraction) * math.log(1 - fraction)


S_ideal = R * (8 * math.log(2) - 3 * math.log(3))
x = 0.25
T = 1000.0

# Geometry of fluorite, lengths in units of the cubic cell edge
fcc = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
tetra = list(itertools.product((.25, .75), repeat=3))
shifts = list(itertools.product((-1, 0, 1), repeat=3))
cations = np.array([np.add(p, s) for p in fcc for s in shifts])
anions = np.array([np.add(p, s) for p in tetra for s in shifts])
for site in tetra:
    d_cat = np.linalg.norm(cations - site, axis=1)
    d_an = np.linalg.norm(anions - site, axis=1)
    assert np.sum(np.isclose(d_cat, d_cat.min())) == 4
    assert np.sum(np.isclose(d_an, 0.5)) == 6
oxygen_per_cell = len(fcc) * 3 // 2
units_per_cell = len(fcc) // 2
sites_per_unit = len(tetra) // units_per_cell
assert oxygen_per_cell / len(tetra) == 1 - x

# Direct listing of arrangements
for units in (1, 2, 3, 4):
    listed = sum(bin(state).count("1") == units for state in range(2**(4 * units)))
    assert listed == math.comb(4 * units, units)
pair_types = {1: 0, 2: 0, 3: 0}
for a, b in itertools.combinations(tetra, 2):
    pair_types[sum(p != q for p, q in zip(a, b))] += 1
pair_total = sum(pair_types.values())
assert pair_total == math.comb(8, 2)


# Exact integer counting against the limit and its finite-size correction
def counted_entropy(units):
    return R * math.log(math.comb(4 * units, units)) / units


def size_loss(units):
    return R * math.log(2 * math.pi * 4 * units * x * (1 - x)) / (2 * units)


finite = {n: counted_entropy(n) for n in (1, 2, 100, 10000)}
assert abs(finite[10000] + size_loss(10000) - S_ideal) < 1e-6
assert abs(finite[100] + size_loss(100) - S_ideal) < 1e-3

# Transfer matrix: bit 1 denotes a vacancy
states = np.arange(2**16)
vac = ((states[:, None] >> np.arange(15, -1, -1)) & 1).reshape(-1, 4, 4)
vac_count = vac.sum(axis=(1, 2))
plane_pairs = (vac * np.roll(vac, 1, axis=1)
               + vac * np.roll(vac, 1, axis=2)).sum(axis=(1, 2))


def column_entropy(K):
    """Entropy in J/(K mol Bi2O3) at vacant fraction x for pair energy K kB T."""
    bond = np.array([[1.0, 1.0], [1.0, math.exp(-K)]])
    seven = np.array([[1.0]])
    for _ in range(7):
        seven = np.kron(seven, bond)
    half_layer = np.kron(bond, seven)
    marked = np.kron(np.array([[0.0, 0.0], [0.0, math.exp(-K)]]), seven)

    def solve(mu):
        root_weight = np.exp(0.5 * (mu * vac_count - K * plane_pairs))

        def apply(vector):
            grid = (root_weight * np.ravel(vector)).reshape(256, 256)
            return root_weight * (half_layer @ grid @ half_layer).ravel()

        operator = LinearOperator((2**16, 2**16), matvec=apply, dtype=float)
        value, vector = eigsh(operator, k=1, which="LA", v0=root_weight,
                              ncv=16, tol=1e-11)
        psi = vector[:, 0]
        density = np.dot(psi**2, vac_count) / 16
        return value[0], psi, root_weight, density

    mu = brentq(lambda m: solve(m)[3] - x, -2.0, 3.0, xtol=1e-9)
    value, psi, root_weight, density = solve(mu)
    grid = (root_weight * psi).reshape(256, 256)
    vertical = np.sum(grid * (marked @ grid @ half_layer)) / value
    pairs = np.dot(psi**2, plane_pairs) / 16 + vertical
    assert abs(density - x) < 1e-7
    return 4 * R * (math.log(value) / 16 + K * pairs - mu * density)


def weak_loss(K):
    return 4 * R * 1.5 * K**2 * (x * (1 - x))**2


K_small = 0.05
S_repel = column_entropy(K_small)
S_attract = column_entropy(-K_small)
mean_loss = S_ideal - 0.5 * (S_repel + S_attract)
assert S_repel < S_ideal and S_attract < S_ideal
# Averaging both signs removes the cubic term; quartic terms remain
assert abs(mean_loss / weak_loss(K_small) - 1) < 0.02

pair_energies = (0.05, 0.10)
K_values = [w * e / (kB * T) for w in pair_energies]
S_pairs = [column_entropy(K) for K in K_values]
S_exclusion = column_entropy(40.0)  # exp(-40) is zero to working precision
S_sublattice = 2 * R * math.log(2)
n_bound = 10000
assert abs(R * math.log(math.comb(2 * n_bound, n_bound)) / n_bound
           - S_sublattice) < 0.01
assert S_ideal > S_pairs[0] > S_pairs[1] > S_exclusion > S_sublattice - 1e-5

# Oxide ions moved to octahedral interstitial sites
moved = 0.01
moved_per_unit = 3 * moved
S_interstitial = (4 * R * site_entropy((1 + moved_per_unit) / 4)
                  + 2 * R * site_entropy(moved_per_unit / 2))
n = 10000
moved_count = round(n * moved_per_unit)
S_moved_count = R / n * (math.log(math.comb(4 * n, n + moved_count))
                         + math.log(math.comb(2 * n, moved_count)))
assert abs(S_moved_count - S_interstitial) < 0.01

# Small oxygen loss, anion-site entropy only
lost = 0.01
loss_change = R * math.log(3) * lost
lost_count = round(n * lost)
counted_change = R / n * (math.log(math.comb(4 * n, n + lost_count))
                          - math.log(math.comb(4 * n, n)))
assert abs(counted_change / loss_change - 1) < 0.02

S_transition_rough = 30.0
print(f"Gas constant: {R:.4f} J/(K mol)")
print(f"Bi per cubic cell: {len(fcc)}")
print(f"Anion sites per cubic cell: {len(tetra)}")
print(f"Oxide ions per cubic cell: {oxygen_per_cell}")
print(f"Bi2O3 units per cubic cell: {units_per_cell}")
print(f"Anion sites per Bi2O3: {sites_per_unit}")
print(f"Entropy per site / kB: {site_entropy(x):.5f}")
print(f"Ideal entropy: {S_ideal:.3f} J/(K mol Bi2O3)")
print(f"Per mole of anion sites: {S_ideal/4:.3f} J/(K mol)")
print(f"Per mole of oxide ions: {S_ideal/3:.3f} J/(K mol)")
print(f"Per mole of Bi: {S_ideal/2:.3f} J/(K mol)")
print(f"Per mole of cubic cells: {2*S_ideal:.3f} J/(K mol)")
for units, value in finite.items():
    print(f"Counted entropy, N={units}: {value:.4f} J/(K mol Bi2O3)")
print(f"Finite-size loss for N=10000: {size_loss(10000):.5f} J/(K mol)")
print(f"Finite-size loss for one mole: {size_loss(N_A):.2e} J/(K mol)")
print(f"Temperature: {T:.0f} K")
print(f"T S: {T*S_ideal/1000:.2f} kJ/mol Bi2O3")
print(f"T S: {T*S_ideal/(N_A*e):.3f} eV per Bi2O3")
print(f"Rough measured transition entropy (input): {S_transition_rough:.0f} J/(K mol)")
print(f"Ideal entropy / rough transition entropy: {S_ideal/S_transition_rough:.2f}")
print(f"Vacancy pairs in a cell, total: {pair_total}")
print(f"Edge, face-diagonal, body-diagonal pairs: {list(pair_types.values())}")
for label, choices in (("all pairs", pair_total),
                       ("no edge pairs", pair_types[2] + pair_types[3]),
                       ("body diagonals", pair_types[3])):
    print(f"Two vacancies in every cell, {label}: {R*math.log(choices)/2:.2f} J/(K mol)")
print(f"Weak-coupling test, |w|/kBT: {K_small:.2f}")
print(f"Mean loss from transfer matrix: {mean_loss:.6f} J/(K mol)")
print(f"Loss from weak-coupling formula: {weak_loss(K_small):.6f} J/(K mol)")
for w, K, value in zip(pair_energies, K_values, S_pairs):
    print(f"Repulsion {w:.2f} eV: w/kBT = {K:.3f}")
    print(f"  column entropy: {value:.2f} J/(K mol Bi2O3)")
    print(f"  loss from ideal: {100*(1-value/S_ideal):.1f} %")
    print(f"  weak-coupling loss: {weak_loss(K):.2f} J/(K mol)")
print(f"Neighbour exclusion, column entropy: {S_exclusion:.2f} J/(K mol)")
print(f"Neighbour exclusion, loss from ideal: {100*(1-S_exclusion/S_ideal):.1f} %")
print(f"Exclusion lower bound from one sublattice: {S_sublattice:.2f} J/(K mol)")
print(f"Oxide ions moved to interstitial sites: {100*moved:.0f} %")
print(f"Entropy with interstitials: {S_interstitial:.2f} J/(K mol)")
print(f"Change due to interstitials: {S_interstitial-S_ideal:+.2f} J/(K mol)")
print(f"Oxygen lost per Bi2O3: {lost:.2f}")
print(f"Anion-site entropy change on loss: {loss_change:+.3f} J/(K mol)")
print("verified")
```

Printed output:

```
Gas constant: 8.3145 J/(K mol)
Bi per cubic cell: 4
Anion sites per cubic cell: 8
Oxide ions per cubic cell: 6
Bi2O3 units per cubic cell: 2
Anion sites per Bi2O3: 4
Entropy per site / kB: 0.56234
Ideal entropy: 18.702 J/(K mol Bi2O3)
Per mole of anion sites: 4.676 J/(K mol)
Per mole of oxide ions: 6.234 J/(K mol)
Per mole of Bi: 9.351 J/(K mol)
Per mole of cubic cells: 37.404 J/(K mol)
Counted entropy, N=1: 11.5263 J/(K mol Bi2O3)
Counted entropy, N=2: 13.8527 J/(K mol Bi2O3)
Counted entropy, N=100: 18.4461 J/(K mol Bi2O3)
Counted entropy, N=10000: 18.6976 J/(K mol Bi2O3)
Finite-size loss for N=10000: 0.00447 J/(K mol)
Finite-size loss for one mole: 3.89e-22 J/(K mol)
Temperature: 1000 K
T S: 18.70 kJ/mol Bi2O3
T S: 0.194 eV per Bi2O3
Rough measured transition entropy (input): 30 J/(K mol)
Ideal entropy / rough transition entropy: 0.62
Vacancy pairs in a cell, total: 28
Edge, face-diagonal, body-diagonal pairs: [12, 12, 4]
Two vacancies in every cell, all pairs: 13.85 J/(K mol)
Two vacancies in every cell, no edge pairs: 11.53 J/(K mol)
Two vacancies in every cell, body diagonals: 5.76 J/(K mol)
Weak-coupling test, |w|/kBT: 0.05
Mean loss from transfer matrix: 0.004387 J/(K mol)
Loss from weak-coupling formula: 0.004385 J/(K mol)
Repulsion 0.05 eV: w/kBT = 0.580
  column entropy: 18.14 J/(K mol Bi2O3)
  loss from ideal: 3.0 %
  weak-coupling loss: 0.59 J/(K mol)
Repulsion 0.10 eV: w/kBT = 1.160
  column entropy: 16.51 J/(K mol Bi2O3)
  loss from ideal: 11.7 %
  weak-coupling loss: 2.36 J/(K mol)
Neighbour exclusion, column entropy: 12.06 J/(K mol)
Neighbour exclusion, loss from ideal: 35.5 %
Exclusion lower bound from one sublattice: 11.53 J/(K mol)
Oxide ions moved to interstitial sites: 1 %
Entropy with interstitials: 20.27 J/(K mol)
Change due to interstitials: +1.56 J/(K mol)
Oxygen lost per Bi2O3: 0.01
Anion-site entropy change on loss: +0.091 J/(K mol)
verified
```
